# Diffusive Speed from One Measured Partition Coefficient in Continuous Growth: a numerical check

```python
"""
Solute trapping at a fast solidification front, dilute continuous growth.
Result under test:
    k(v) = (ke + v/vD) / (1 + v/vD),   hence   vD = v (1 - k) / (k - ke)
k  : solute fraction in new solid / solute fraction in liquid at interface
ke : the same ratio at equilibrium;  v : interface speed
vD : diffusive speed = interface diffusivity / interatomic spacing
Independent road: a newly formed site starts with the liquid composition,
exchanges solute with the liquid, and is buried after a random time (continuous
growth) or after a fixed time (stepwise growth). Its rate equation is
integrated numerically and inverted by root finding.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge
from scipy.integrate import solve_ivp, solve_bvp
from scipy.optimize import brentq


def k_law(v, vD, ke):
    return (ke + v / vD) / (1 + v / vD)


def vD_continuous(v, k, ke):
    return v * (1 - k) / (k - ke)


def vD_stepwise(v, k, ke):
    return v * np.log((1 - ke) / (k - ke))


def k_stepwise(v, vD, ke):
    return ke + (1 - ke) * np.exp(-vD / v)


def vD_finite(v, k, ke, x_liquid):
    return v * (1 - k) / (k * (1 - x_liquid) - ke * (1 - k * x_liquid))


def k_from_sites(u, ke, x_liquid=0.0, random_burial=True):
    """Numerical k for u = vD/v; time is in units of spacing/speed.
    q is the site composition divided by the liquid composition."""
    def rates(t, y):
        q = y[0]
        dq = u * (ke * (1 - x_liquid * q) - q * (1 - x_liquid))
        return [dq, np.exp(-t) * q]
    t_end = 40.0 if random_burial else 1.0
    sol = solve_ivp(rates, (0.0, t_end), [1.0, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y[1, -1] if random_burial else sol.y[0, -1]


def vD_from_sites(v, k, ke, **options):
    return v * brentq(lambda u: k_from_sites(u, ke, **options) - k,
                      0.5, 60.0, xtol=1e-11, rtol=1e-12)


# Data of the problem
ke, k_meas, v = 0.0007, 0.1, 4.0
vD = vD_continuous(v, k_meas, ke)

# Trapping law against the site average, over three decades of speed
speeds = np.array([0.4, 4.0, 40.0, 400.0])
k_sites = np.array([k_from_sites(vD / s, ke) for s in speeds])
law_error = np.max(np.abs(k_sites / k_law(speeds, vD, ke) - 1))
assert law_error < 1e-6
assert np.all(np.diff(k_sites) > 0)

# Inversion against root finding on the numerical site average
vD_numeric = vD_from_sites(v, k_meas, ke)
assert abs(vD_numeric / vD - 1) < 1e-6

# Stepwise growth: every site is exposed for the same time
vD_step = vD_stepwise(v, k_meas, ke)
vD_step_numeric = vD_from_sites(v, k_meas, ke, random_burial=False)
assert abs(vD_step_numeric / vD_step - 1) < 1e-6

# Logarithmic sensitivities against finite differences of numerical inversion
sens_k = -k_meas * (1 - ke) / ((1 - k_meas) * (k_meas - ke))
sens_ke = ke / (k_meas - ke)
h = 1e-2
num_k = np.log(vD_from_sites(v, k_meas * np.exp(h), ke)
               / vD_from_sites(v, k_meas * np.exp(-h), ke)) / (2 * h)
num_ke = np.log(vD_from_sites(v, k_meas, ke * np.exp(h))
                / vD_from_sites(v, k_meas, ke * np.exp(-h))) / (2 * h)
# central differences carry an error of order h squared
assert abs(num_k - sens_k) < 3e-4
assert abs(num_ke - sens_ke) < 1e-4

# Finite solute fraction in the liquid (assumed value)
x_liquid = 0.02
vD_conc = vD_finite(v, k_meas, ke, x_liquid)
vD_conc_numeric = vD_from_sites(v, k_meas, ke, x_liquid=x_liquid)
assert abs(vD_conc_numeric / vD_conc - 1) < 1e-6

# Steady pile-up of solute in the liquid; distance s in units of D_liquid/v
spacing = 0.25e-9          # m, rough
D_liquid = 1e-8            # m^2/s, rough
s_one = v * spacing / D_liquid
mesh = np.linspace(0.0, 30.0, 601)
profile = solve_bvp(
    lambda s, y: np.vstack((y[1], -y[1])),
    lambda a, b: np.array([a[1] + (1 - k_meas) * a[0], b[0] - 1.0]),
    mesh, np.vstack((np.ones_like(mesh), np.zeros_like(mesh))),
    tol=1e-8, max_nodes=100000)
assert profile.success
drop_numeric = profile.sol(s_one)[0] / profile.sol(0.0)[0]
drop = k_meas + (1 - k_meas) * np.exp(-s_one)
assert abs(drop_numeric - drop) < 1e-6
k_shifted = k_meas / drop
vD_shifted = vD_continuous(v, k_shifted, ke)

# Assumed measurement errors, combined as independent
err_k, err_v = 0.20, 0.10
rel_error = np.hypot(sens_k * err_k, err_v)

# Thermally activated exchange between interface and melting temperature
T_melt, undercooling, E_act = 1690.0, 60.0, 0.3     # K, K, eV; rough/assumed
kB_eV = k_boltzmann / charge
T_int = T_melt - undercooling
thermal_ratio = np.exp(E_act / kB_eV * (1 / T_int - 1 / T_melt))

# Another crystal face with twice the partition coefficient (assumed)
vD_face = vD_continuous(v, 2 * k_meas, ke)
v_half = brentq(lambda s: k_law(s, vD, ke) - 0.5, 1.0, 1000.0)
D_interface = vD * spacing


def percent(value):
    return 100 * (value / vD - 1)


print(f"Input ke = {ke:.4f}, k = {k_meas:.2f}, v = {v:.1f} m/s")
print(f"k - ke = {k_meas - ke:.4f}, 1 - k = {1 - k_meas:.2f}")
print(f"v/vD = {v / vD:.5f}")
print(f"vD, closed formula = {vD:.3f} m/s")
print(f"vD, numerical site average = {vD_numeric:.3f} m/s")
print(f"Largest relative error of law, 0.4 to 400 m/s = {law_error:.1e}")
for s, ks in zip(speeds, k_sites):
    print(f"  numerical k at {s:.1f} m/s = {ks:.5f}")
print(f"Shortcut k = v/vD gives vD = {v / k_meas:.2f} m/s")
print(f"Shortcut ke = 0 gives vD = {vD_continuous(v, k_meas, 0):.2f} m/s")
print(f"Speed for k = 0.5: {v_half:.2f} m/s")
print(f"Spacing (rough) = {spacing * 1e9:.2f} nm")
print(f"Interface diffusivity = {D_interface * 1e4:.2e} cm2/s")
print(f"Stepwise growth, same data: vD = {vD_step:.3f} m/s")
print(f"Ratio continuous/stepwise vD = {vD / vD_step:.2f}")
for s in (2.0, 8.0):
    print(f"  at {s:.0f} m/s: k continuous = {k_law(s, vD, ke):.4f}, "
          f"stepwise = {k_stepwise(s, vD_step, ke):.4f}")
print(f"Face with k = {2 * k_meas:.1f} (assumed): vD = {vD_face:.2f} m/s")
print(f"dln vD/dln k = {sens_k:.4f} (numerical {num_k:.4f})")
print(f"dln vD/dln ke = {sens_ke:.5f} (numerical {num_ke:.5f})")
print(f"Assumed errors: k {100 * err_k:.0f} %, v {100 * err_v:.0f} %")
print(f"Error of vD = {100 * rel_error:.1f} % = {rel_error * vD:.1f} m/s")
print(f"Liquid solute fraction (assumed) = {100 * x_liquid:.1f} %")
print(f"  vD = {vD_conc:.2f} m/s, change {percent(vD_conc):+.2f} %")
print(f"Liquid diffusivity (rough) = {D_liquid * 1e4:.1e} cm2/s")
print(f"Pile-up length D/v = {D_liquid / v * 1e9:.2f} nm")
print(f"x(one spacing)/x(interface) = {drop:.4f}")
print(f"  k read one spacing out = {k_shifted:.4f}")
print(f"  vD = {vD_shifted:.2f} m/s, change {percent(vD_shifted):+.1f} %")
for factor in (0.5, 2.0):
    value = vD_continuous(v, k_meas, factor * ke)
    print(f"ke times {factor:.1f}: vD = {value:.2f} m/s, "
          f"change {percent(value):+.2f} %")
print(f"Melting point (rough) = {T_melt:.0f} K, "
      f"undercooling (rough) = {undercooling:.0f} K")
print(f"Activation energy (assumed) = {E_act:.1f} eV")
print(f"vD(melting point)/vD(interface) = {thermal_ratio:.3f}")
print("OK")
```

Running it gives:

```
Input ke = 0.0007, k = 0.10, v = 4.0 m/s
k - ke = 0.0993, 1 - k = 0.90
v/vD = 0.11033
vD, closed formula = 36.254 m/s
vD, numerical site average = 36.254 m/s
Largest relative error of law, 0.4 to 400 m/s = 1.2e-11
  numerical k at 0.4 m/s = 0.01161
  numerical k at 4.0 m/s = 0.10000
  numerical k at 40.0 m/s = 0.52490
  numerical k at 400.0 m/s = 0.91696
Shortcut k = v/vD gives vD = 40.00 m/s
Shortcut ke = 0 gives vD = 36.00 m/s
Speed for k = 0.5: 36.20 m/s
Spacing (rough) = 0.25 nm
Interface diffusivity = 9.06e-05 cm2/s
Stepwise growth, same data: vD = 9.236 m/s
Ratio continuous/stepwise vD = 3.93
  at 2 m/s: k continuous = 0.0529, stepwise = 0.0106
  at 8 m/s: k continuous = 0.1813, stepwise = 0.3157
Face with k = 0.2 (assumed): vD = 16.06 m/s
dln vD/dln k = -1.1182 (numerical -1.1182)
dln vD/dln ke = 0.00705 (numerical 0.00705)
Assumed errors: k 20 %, v 10 %
Error of vD = 24.5 % = 8.9 m/s
Liquid solute fraction (assumed) = 2.0 %
  vD = 37.00 m/s, change +2.05 %
Liquid diffusivity (rough) = 1.0e-04 cm2/s
Pile-up length D/v = 2.50 nm
x(one spacing)/x(interface) = 0.9144
  k read one spacing out = 0.1094
  vD = 32.78 m/s, change -9.6 %
ke times 0.5: vD = 36.13 m/s, change -0.35 %
ke times 2.0: vD = 36.51 m/s, change +0.71 %
Melting point (rough) = 1690 K, undercooling (rough) = 60 K
Activation energy (assumed) = 0.3 eV
vD(melting point)/vD(interface) = 1.079
OK
```
